Rashba splitting is not set by the mean conduction-band force

**The argument under review**

The argument concerns the lowest electron subband of a thin-body transistor. The gate oxide fills z < 0, the semiconductor body 0 < z < d, and a back oxide z > d. A field in the body raises the band edges with z at a rate eF > 0 and presses the electron against the gate oxide. The argument has three steps. First, spin-orbit coupling splits the subband because the electron moves through an electric field. Second, the electron samples this field with its own probability density, so the Rashba coefficient α must be

α = r₀ ⟨dE_c/dz⟩,

where E_c(z) is the conduction-band edge and r₀ a constant of the material. Third, the mean force is the body field, so α = r₀eF.

The second and third steps contradict each other. The average in the second step runs over the whole state, which includes the oxide steps at which the electron is held. The third step leaves these steps out. What is the mean force when they are kept, and what replaces it in α? Throughout, the mean force stands for ⟨dE_c/dz⟩, so a force is counted as positive when it points towards the gate oxide.

**The mean force for a constant mass**

Let the mass m be the same everywhere and put C = ħ²/2m. At zero in-plane wavevector the envelope ψ(z), which can be taken real for a bound state in one dimension, obeys

−Cψ'' + E_c ψ = Eψ.

Multiply by 2ψ'. Since 2ψ'ψ'' = (ψ'²)' and 2ψψ' = (ψ²)',

−C(ψ'²)' + (E_c − E)(ψ²)' = 0.

Integrate over all z. With a constant mass ψ' is continuous, also at a finite step of E_c, and it vanishes far away, so the first term gives zero. Integration by parts of the second term gives

∫ψ² dE_c = 0.

The notation dE_c includes jumps. This is the statement that the mean momentum of a stationary bound state does not change, so the mean force on it is zero.

Going towards positive z, the conduction edge falls by ΔE_c at z = 0 and rises by ΔE_c at z = d. With flat edges in the oxides and w the probability of finding the electron in the body, the result reads

eF w = ΔE_c[ψ(0)² − ψ(d)²].

The oxide pushes back as hard as the field pushes. A higher barrier does not remove this force: ψ(0)² becomes smaller, but its product with ΔE_c does not. Taken literally, the second step of the argument therefore predicts no Rashba splitting for a constant mass, whatever the field.

**The mean force when the mass varies**

In a narrow-gap semiconductor the mass depends on position, and the zero no longer holds. The equation becomes

−(Cψ')' + E_c ψ = Eψ,

with ψ and the flux Q = Cψ' continuous. It follows that Q' = (E_c − E)ψ. Consider

W = Q²/C + (E − E_c)ψ².

Its change has four terms:

dW = (2QQ'/C)dz + Q² d(1/C) + 2(E − E_c)ψψ' dz − ψ² dE_c.

Since Q/C = ψ', the first term equals 2(E_c − E)ψψ' dz and cancels the third. Across a jump Q and ψ are continuous, so the two remaining terms give the jump of W as well. W vanishes at both ends, and therefore

∫ψ² dE_c = ∫Q² d(1/C).

Because 1/C is proportional to the mass, the mean force now measures how the mass changes along z, weighted with the squared flux. It can differ from zero, but at zero in-plane wavevector, where it was derived, it is the same for both spin directions. The splitting has to be derived separately.

**Where the splitting comes from**

I use the eight-band Kane model with a uniform matrix element P and without remote-band, free-electron and bulk-inversion-asymmetry terms. The conduction spinor ψ couples to three valence spinors v_i, with i = x, y, z:

(E − E_c)ψ = P Σ_i k_i v_i,
(E − H_v)v = P kψ.

Here k_x and k_y are numbers and k_z = −i d/dz. With upper valence edge E_v and spin-orbit splitting Δ,

H_v = E_v − Δ/3 + (Δ/3)L·σ, (L·σ)_ij = −iε_ijk σ_k.

(Repeated indices are summed.) The product rule σ_iσ_j = δ_ij + iε_ijk σ_k gives L·σ = 1 − 3Π with Π_ij = σ_iσ_j/3. Π is a projector, because

Σ_j Π_ij Π_jl = σ_i(Σ_j σ_jσ_j)σ_l/9 = σ_iσ_l/3.

On the states selected by Π, L·σ equals −2 and the energy is E_s = E_v − Δ, the split-off edge. On all others L·σ equals 1 and the energy is E_v.

Write g_v = 1/(E − E_v) and g_s = 1/(E − E_s). The inverse of E − H_v is then

G_ij = g_v(δ_ij − σ_iσ_j/3) + g_s σ_iσ_j/3
= δ_ij(2g_v + g_s)/3 − iε_ijk σ_k(g_v − g_s)/3.

Insert v_i = P Σ_j G_ij k_j ψ into the first equation and define

C = P²(2g_v + g_s)/3, β = P²(g_v − g_s)/3.

The result is

(E − E_c)ψ = k_i C k_i ψ − iε_ijk σ_k k_i β k_j ψ.

The first term is the kinetic energy, with a mass that depends on position and energy. In the second, write k_iβk_j = βk_ik_j + [k_i, β]k_j. The part βk_ik_j is symmetric in i and j and drops out against ε_ijk. Since β depends on z alone, the remaining commutator is [k_z, β] = −iβ'. The second term becomes

−i(−iβ')ε_zjk σ_k k_j = −β'(σ_y k_x − σ_x k_y),

so that

H_R = β'(z)(σ_x k_y − σ_y k_x).

The conduction edge does not appear in β. The electron acquires its spin-dependent energy through its valence components, and their size is governed by the distance from E down to the valence edges.

**The coefficient and its normalization**

Because C and β depend on E, ordinary first-order perturbation theory needs one correction. Let the eigenvalue equation be H(E)ψ = Eψ with ∫ψ²dz = 1. Adding a small term H_R shifts E by δE, where

δE = ⟨H_R⟩ + ⟨∂H/∂E⟩δE.

From ∂g/∂E = −g² one finds −⟨∂H/∂E⟩ = w_v, with

w_v = P² ∫ψ'²(2g_v² + g_s²)/3 dz.

This is also the squared norm of the valence components at zero in-plane wavevector: there v_i = P G_iz k_zψ, and (G²)_zz = (2g_v² + g_s²)/3. Hence δE = ⟨H_R⟩/(1 + w_v), and

α = ∫ψ² dβ/(1 + w_v).

For k along x, the states with σ_y = ±1 shift by ∓αk. The splitting is 2αk, up to higher powers of k.

In the body, dE_v/dz = eF, and differentiating β at fixed E gives

β' = r eF, r = P²(g_v² − g_s²)/3.

The body contributes a term of the kind the argument had in mind, but with a prefactor that varies along z. The interfaces contribute ψ(0)² and ψ(d)² times the jumps of β.

Two limits follow at once. If Δ = 0, then g_s = g_v and there is no splitting. If F = 0 and the two oxides are equal, β is even about the middle of the body and so is ψ². The two interface terms then cancel.

**What the valence offset does**

A wide gap makes the role of the offsets transparent. Let E_g and Δ grow together, with P² growing in proportion so that the mass stays fixed, while the field and the offsets stay fixed. Once all offsets and level energies are small compared with E_g, the mass is constant to leading order. If Δ is also the same in the body and the oxides, β can be expanded to first order in the valence edge:

dβ = r₀ dE_v, r₀ = P²[1/E_g² − 1/(E_g + Δ)²]/3.

Let ΔE_v be positive when the oxide valence edge lies below that of the body. Then E_v rises by ΔE_v at z = 0 and falls by ΔE_v at z = d. To leading order w_v is negligible, and

α = r₀{eF w + ΔE_v[ψ(0)² − ψ(d)²]}.

The force balance replaces the square bracket by eF w/ΔE_c:

α = r₀ eF w(1 + ΔE_v/ΔE_c).

An equivalent form is instructive. Since E_v equals E_c minus the local gap and ∫ψ² dE_c = 0, the leading coefficient is −r₀ times the mean gradient of the gap. A barrier that shifts all bands rigidly, ΔE_v = −ΔE_c, is a pure electrostatic potential and gives no splitting in this order. An insulator, whose edges move apart, adds to the body term.

This law was tested with the energy-dependent Kane equation for ΔE_c = 0.4 eV, with body thickness and field as in the example below. For ΔE_v = −0.4, 0 and 0.4 eV the law gives α/α_body = 0, 1 and 2, where α_body is the body part. At a gap of 3 eV the computed ratios are −0.026, 1.002 and 1.851. At 12 eV they are −0.006, 1.002 and 1.961. The first and last approach the law as the gap grows. The excess of 0.002 in the middle case is a matter of bookkeeping: β has no jump there, but the numerical division counts half a grid cell of body slope as interface. With a cell of 0.05 nm and, from the force balance, ψ(0)²/w ≈ 0.03/0.4 = 0.075 nm⁻¹, that is 0.025 × 0.075 ≈ 0.002 of the body part. The same bookkeeping raises the last ratio by about 0.004: for a vanishing cell it is 1.848 at 3 eV and 1.957 at 12 eV, and the middle ratio is 1.

**When the body field alone is enough**

There is a limit in which the interface term disappears. In a flat front oxide the envelope decays as exp(κz), with κ² = (ΔE_c − E)/C_ox, energies being measured from the conduction edge at z = 0 in the body. Then Q(0) = C_ox κψ(0), and

ψ(0)² = Q(0)²/[C_ox(ΔE_c − E)].

If ΔE_c grows while ΔE_v is held fixed, C_ox is fixed and ψ(0)² tends to zero. The jump of β stays finite, so the front term vanishes and the body term remains.

If both offsets grow in a fixed ratio, the outcome is different. For large ΔE_v the definition of C gives C_ox ≈ P²/ΔE_v, so

ψ(0)² → Q(0)²ΔE_v/(P²ΔE_c).

This stays finite, and β in the oxide tends to zero. In this model the front term survives even behind an arbitrarily high barrier. "Hard wall" is therefore not a complete specification in this model: the ratio of the offsets has to be given too. This survival depends on leaving out the free-electron term. With that term C_ox would tend to ħ²/2m₀ instead of zero, ψ(0)² would fall as 1/ΔE_c, and the front term would vanish in this limit as well.

**A worked case**

Take d = 15 nm, a body field of 0.3 MV/cm (eF = 30 meV/nm), E_g = 0.75 eV, Δ = 0.33 eV and a Kane energy 2m₀P²/ħ² of 20 eV, m₀ being the free-electron mass. This gives P² = 0.762 eV² nm² and a band-edge mass of 0.042 m₀. The offsets are ΔE_c = 2.5 eV and ΔE_v = 3.0 eV, and the oxides are flat with the same Δ.

With the band-edge mass used everywhere, the mean force has a body part of 29.88 meV/nm, a front part of −29.91 meV/nm and a back part of 0.05 meV/nm. The sum is 0.02 meV/nm, less than 0.1% of the body part. This remainder is numerical: it comes from the finite grid and from the hard walls that end the computed oxides after 3 nm.

In the Kane model the level lies at E = 178.9 meV. The front oxide now has a mass of 0.20 m₀ at that energy, and ψ(0)² = 0.0409 nm⁻¹. The front force is −2500 × 0.0409 = −102 meV/nm, the body force is 29.8 meV/nm, and the total is −72.3 meV/nm. The mass integral gives −72.4 meV/nm. The sign is as expected, because the mass drops on going from the oxide into the body. The mean conduction force thus points opposite to the body force and is more than twice as large.

The front part of α follows from the valence edges. Just inside the body E − E_v = 0.179 + 0.750 = 0.929 eV and E − E_s = 1.259 eV. With P²/3 = 0.254 eV² nm²,

β(0⁺) = 0.254(1/0.929 − 1/1.259) = 0.0717 eV nm².

In the oxide both denominators are larger by 3.0 eV:

β(0⁻) = 0.254(1/3.929 − 1/4.259) = 0.0050 eV nm².

The valence weight is w_v = 0.053, so the front part is

0.0667 × 0.0409/1.053 = 2.59 × 10⁻³ eV nm = 2.59 meV nm.

The body part is 5.40 meV nm and the back part −0.01 meV nm. Together,

α = 7.98 meV nm = 0.080 eV Å.

These numbers come from a grid of 0.025 nm, and their last digit is not converged. Doubling the step lowers α to 7.97 meV nm. As the step goes to zero, α tends to 7.99 meV nm, ψ(0)² to 0.0410 nm⁻¹ and the mean force to −72.4 meV/nm, the value of the mass integral. Shifts of the same size, one unit in the last digit, apply to the other values quoted below.

The full eight-band matrix, with explicit spin-orbit matrices, was diagonalized at k = 0.02 nm⁻¹ along x. Its splitting, with the sign read from the conduction spin, gives 7.97 meV nm. This tests the elimination and the normalization, but not the Kane model itself.

The argument's own estimate uses

r₀ = 0.254(1/0.75² − 1/1.08²) = 0.234 nm²,

and hence r₀eF = 7.01 meV nm, which is 12% below the model's α. The agreement comes from two errors that partly cancel. The estimate exceeds the true body part by 1.61 meV nm, chiefly because the density-weighted prefactor is 5.40 × 1.053/29.8 = 0.191 nm² and not 0.234 nm². It also omits the interface part of 2.59 meV nm.

The wide-gap law is not accurate here either. It would give α/α_body = 1 + 3.0/2.5 = 2.2, whereas the computed ratio is 7.98/5.40 = 1.48. An offset of 3 eV is not small compared with a gap of 0.75 eV. Both steps behind the law then fail. The linear expansion gives a jump of r₀ΔE_v = 0.70 eV nm² instead of 0.067 eV nm², although the jump cannot exceed β(0⁺). The constant-mass force balance gives ψ(0)² ≈ eF/ΔE_c = 0.012 nm⁻¹ instead of 0.041 nm⁻¹, because it ignores the heavier mass in the oxide. The two errors partly cancel, and the first is the larger.

**Same conduction profile, different splitting**

The clearest counterexample keeps E_c(z), the field and P fixed and changes the valence offset alone:

ΔE_v = 0: α = 5.30 meV nm, mean force −1.8 meV/nm.
ΔE_v = 1.5 eV: α = 6.91 meV nm, mean force −40.3 meV/nm.
ΔE_v = 3.0 eV: α = 7.98 meV nm, mean force −72.3 meV/nm.

In the first case the valence edges are continuous at the oxides. Since C depends on E and the valence edges alone, the mass is continuous there too, and the force comes from the slow variation of mass inside the body. It is almost zero while α is not. The eight-band matrix gives 5.29 meV nm for this case.

From the first line to the last, α rises by half and the mean force grows about fortyfold. Their ratio goes from −2.9 to −0.11 nm², so no material constant connects them. The envelope is not fixed in this comparison: a deeper oxide valence edge makes the oxide mass heavier. The change in α therefore contains both the jump of β and the change in ψ.

**Comparison with a device**

The parameters are round values in the rough regime of an InGaAs body between aluminium-oxide layers. The sheet density chosen, 2 × 10¹¹ cm⁻², is low for a transistor that is switched on, and 15 nm is thick for a strongly scaled one. With a relative permittivity of 14, a body field of 0.3 MV/cm corresponds to 2.3 × 10¹² elementary charges per cm². At the chosen density the field must therefore be imposed from outside the layer, for example by gates on both sides. With k_F = √(2πn) = 0.112 nm⁻¹, the linear splitting is 2 × 7.98 × 0.112 = 1.79 meV, and the eight-band value at k_F is 1.72 meV. This exceeds the thermal energy at 4 K, 0.34 meV, but is far below the 25.9 meV of room temperature. Scattering also blurs the levels: with the band-edge mass, the broadening ħ/τ, where τ is the scattering time, equals the splitting at a mobility of about 15 000 cm²/(V s). In a layer with a lower mobility the two spin levels are not resolved even at 4 K. The second level lies 151 meV above the first, against a Fermi energy of 11 meV if the band-edge mass is used, and less with the heavier mass of the subband, so only one subband is occupied at 4 K.

Among the neglected effects whose influence on the splitting coefficient is estimated here, Dresselhaus coupling is one of the two largest; the other is the choice of the Kane energy, discussed below. With a rough coefficient of 0.03 eV nm³ and ⟨k_z²⟩ = 0.0515 nm⁻², its linear term is 1.5 meV nm, or 19% of α. On a (001) surface its form is proportional to σ_y k_y − σ_x k_x. For k along [110] this opposes or supports H_R, depending on the sign of the coefficient, and along [1−10] the roles are exchanged. The splitting coefficient thus ranges from about 6.4 to 9.5 meV nm.

The electrons' own charge changes the field by 0.026 MV/cm across the layer. Lowering the whole body field by this amount reduces α to 7.43 meV nm, a change of 7%. At 10¹² cm⁻² the field change would be five times larger, 0.13 MV/cm, and the potential would have to be found self-consistently. The free-electron term omitted from the inverse mass is about 4% of it at the band edge of the body, but about 20% in the front oxide, where the mass is 0.20 m₀. Adding it to C lowers α by about 4% and the front part from 2.59 to 2.31 meV nm. The Kane energy of 20 eV gives a realistic band-edge mass only because remote bands are left out; tabulated values for InGaAs lie near 25 eV. With 25.3 eV and a remote-band term that restores the same band-edge mass, α rises by 16 to 24%, depending on how the oxide mass is treated, which is as large as the Dresselhaus term. A field of 0.47 MV/cm in the oxides changes α by 0.1%, and removing the oxide's spin-orbit splitting raises it by 1.7%.

The level lies 0.48 eV above the highest valence edge, so it meets no valence states into which it could tunnel. The potential drop across the body, 0.45 eV, is less than the gap, so crossing the body does not supply the energy for impact ionization. For 5 nm of oxide with flat band edges the tunnelling factor in this model is about 10⁻¹⁵. The omitted free-electron term would make the oxide mass lighter and the factor larger, though still negligible.

The weakest assumption is the interface. A real oxide boundary need not be abrupt, need not share the body's P, and may have spin-orbit terms of its own. The front part, about a third of α, is therefore a property of this model and not a prediction for a particular interface. The formula also fails when E approaches a valence edge, since g_v then diverges and elimination of the valence band loses its meaning.

**Requested correction**

The relation α = r₀⟨dE_c/dz⟩ should be withdrawn. The body field may be kept as a scale for α if it is called by that name and if the valence offset, the prefactor at the actual level energy and the interface term are stated with it. A calculation said to show that the gate tunes α should evaluate ∫ψ² dβ/(1 + w_v), or diagonalize the full eight-band matrix, with the valence profile across both interfaces. For a real device this is only as good as the model of the interface, which may add spin-orbit terms that the integral does not contain. The numerical output below gives the values used here.

Computed values

```
Body thickness: 15 nm
Body field: 0.3 MV/cm
Gap, spin-orbit splitting, Kane energy: 0.75, 0.33, 20.0 eV
Conduction and valence offsets: 2.5, 3.0 eV
P squared: 0.762 eV^2 nm^2
Band-edge mass: 0.04175 m0
Constant-mass level: 200.6 meV
Constant-mass force, body / front / back: 29.882 / -29.913 / 5.04e-02 meV/nm
Constant-mass force, total: 0.020 meV/nm
Kane force, body / front / back: 29.809 / -102.207 / 1.38e-01 meV/nm
Kane force, total: -72.260 meV/nm
Kane force from mass variation: -72.44 meV/nm
Kane level E1: 178.9 meV
Density psi^2 at front interface: 0.04089 1/nm
Kane mass in front oxide at E1: 0.2017 m0
Valence weight relative to conduction: 0.05273 (ratio)
alpha parts, body / front / back: 5.402 / 2.591 / -1.10e-02 meV nm
alpha, formula: 7.982 meV nm
alpha, formula: 0.07982 eV angstrom
alpha, full eight-band: 7.972 meV nm
alpha, formula on doubled grid step: 7.969 meV nm
Usual estimate, band-edge prefactor times field: 7.014 meV nm
Valence offset 0.0 eV: alpha 5.302 meV nm, mean conduction force -1.83 meV/nm
Valence offset 1.5 eV: alpha 6.910 meV nm, mean conduction force -40.29 meV/nm
Valence offset 3.0 eV: alpha 7.982 meV nm, mean conduction force -72.26 meV/nm
alpha, full eight-band, valence offset 0: 5.294 meV nm
Wide-gap test: conduction offset 0.4 eV, valence -0.4, 0, 0.4 eV
Gap 3 eV, alpha/body part: -0.0257, 1.0017, 1.8511
Gap 12 eV, alpha/body part: -0.0059, 1.0018, 1.9609
Sheet density: 2e+11 cm^-2
Fermi wavevector: 0.1121 1/nm
Fermi energy above E1: 11.47 meV
Splitting 2 alpha kF: 1.79 meV
Splitting at kF, full eight-band: 1.723 meV
Thermal energy at 4 K and 300 K: 0.345, 25.85 meV
Second level above E1: 150.6 meV
Field change from electron charge: 0.02585 MV/cm
alpha with body field lowered by that: 7.434 meV nm
Relative permittivities, body and oxide: 14.0, 9.0
Oxide field: 0.4667 MV/cm
alpha with oxide field: 7.992 meV nm
alpha with no spin-orbit splitting in oxide: 8.116 meV nm
Mean kz^2 in body: 0.0515 1/nm^2
Rough Dresselhaus coefficient: 0.03 eV nm^3
Dresselhaus linear coefficient: 1.545 meV nm
Free-electron share of inverse mass: 4.175 percent
E1 above highest valence edge: 0.4793 eV
Potential drop across body: 0.45 eV
Tunnelling factor through 5.0 nm oxide: 6.0e-16
```
